# Periodic EOM-CCSD Excitons at Fixed Momentum and Their Binding Energy: a program that tests the result

```python
# RESULT UNDER TEST
# Periodic EOM-EE-CCSD splits into blocks of fixed exciton momentum q. The binding
# energy is (ionisation + attachment) - exciton energy. A zero-mode constant c in the
# pair potential raises ionisation and attachment by c/2 each and leaves excitons alone.
# A free electron-hole pair in EE-CCSD obeys a folded equation, not IP + EA.
# The blocks are non-Hermitian: isolated roots are real at momenta 0 and pi, and at
# every momentum if the chain has inversion symmetry; otherwise they may be complex.
# SYMBOLS: h, v = one-body and antisymmetrised two-body integrals <pq||rs>;
# t1[i,a], t2[i,j,a,b] = cluster amplitudes; no = number of occupied orbitals;
# k = integer momentum (units 2 pi / (cells * cell length)); g = additive marker label;
# xi = image-charge (Madelung) constant of the ring. Hartree atomic units throughout.
import itertools
from functools import partial
import numpy as np
from scipy.special import k0, erfc
from scipy.constants import physical_constants

CELL, SOFT = 6.0, 3.0                      # cell length, Coulomb softening (bohr)
HOP_IN, HOP_OUT, HOP_NEXT, STAGGER = 0.15, 0.08, 0.01, 0.05   # hartree
EV = physical_constants["Hartree energy in eV"][0]
ein = partial(np.einsum, optimize=True)


def ring_potential(cells):
    """Periodic softened Coulomb potential with its G=0 term omitted, and xi."""
    length, sites = cells * CELL, 2 * cells
    wave = 2 * np.pi * np.arange(1, 14 * cells) / length
    x = np.arange(sites) * CELL / 2
    pot = 4 / length * np.cos(np.outer(x, wave)) @ k0(wave * SOFT)
    index = (np.arange(sites)[:, None] - np.arange(sites)[None, :]) % sites
    return pot[index], 1 / SOFT - pot[0]


def hartree_fock(cells, restore, stagger=STAGGER):
    """Bloch Hartree-Fock; restore=1 adds xi to the pair potential, restore=0 does not."""
    pot, xi = ring_potential(cells)
    v = pot + restore * xi
    np.fill_diagonal(v, 0.0)
    sites = 2 * cells
    h = np.diag(np.tile([stagger, -stagger], cells))
    for s in range(sites):
        for step, hop in ((1, HOP_IN if s % 2 == 0 else HOP_OUT), (2, HOP_NEXT)):
            h[s, (s + step) % sites] -= hop
            h[(s + step) % sites, s] -= hop
    h = h - np.diag(0.5 * v.sum(axis=1))   # neutralising charge +1/2 on every site
    m = np.arange(cells)
    bloch = np.kron(np.exp(2j * np.pi * np.outer(m, m) / cells) / np.sqrt(cells), np.eye(2))
    dens = np.eye(sites) / 2 + 0j
    for _ in range(2000):
        fock_site = h + np.diag(v @ np.diag(dens).real) - v * dens
        blocks = (bloch.conj().T @ fock_site @ bloch).reshape(cells, 2, cells, 2)[m, :, m, :]
        energy, vec = np.linalg.eigh(blocks)
        basis = bloch.reshape(sites, cells, 2)
        occ = np.einsum("xkm,km->xk", basis, vec[:, :, 0])
        vir = np.einsum("xkm,km->xk", basis, vec[:, :, 1])
        new = occ @ occ.conj().T
        change = abs(new - dens).max()
        dens = new
        if change < 1e-12:
            break
    assert change < 1e-11, "Hartree-Fock not converged"
    return h, v, xi, occ, vir, energy


def cis_exciton(hf):
    """Lowest q=0 singles-only exciton."""
    _, v, _, occ, vir, energy = hf
    n = occ.shape[1]
    trans = vir.conj() * occ
    exchange = trans.T @ v @ trans.conj()
    vv = vir.conj()[:, :, None] * vir[:, None, :]
    oo = occ[:, :, None] * occ.conj()[:, None, :]
    direct = np.sum(vv * (v @ oo.reshape(2 * n, -1)).reshape(2 * n, n, n), axis=0)
    return np.linalg.eigvalsh(np.diag(energy[:, 1] - energy[:, 0]) + exchange - direct)[0]


def anti_ij(x):
    return x - x.transpose(1, 0, 2, 3)


def anti_ab(x):
    return x - x.transpose(0, 1, 3, 2)


def fock(h, v, no):
    return h + np.einsum("pkqk->pq", v[:, :no, :, :no])


def intermediates(f, v, no, t2, ring_factor):
    o, u = slice(0, no), slice(no, None)
    w = v[o, o, u, u]
    fvv = f[u, u] - 0.5 * ein("klcd,klbd->bc", w, t2)
    foo = f[o, o] + 0.5 * ein("klcd,jlcd->kj", w, t2)
    woo = v[o, o, o, o] + 0.5 * ein("klcd,ijcd->klij", w, t2)
    ring = v[o, u, u, o] + ring_factor * ein("klcd,ljdb->kbcj", w, t2)
    return fvv, foo, woo, ring


def singles_from_doubles(f, v, no, x2):
    o, u = slice(0, no), slice(no, None)
    return (ein("kc,ikac->ia", f[o, u], x2) + 0.5 * ein("akcd,ikcd->ia", v[u, o, u, u], x2)
            - 0.5 * ein("klic,klac->ia", v[o, o, o, u], x2))


def ladder_and_ring(parts, v, no, x2):
    fvv, foo, woo, ring = parts
    u = slice(no, None)
    return (anti_ab(ein("bc,ijac->ijab", fvv, x2)) - anti_ij(ein("kj,ikab->ijab", foo, x2))
            + 0.5 * ein("abcd,ijcd->ijab", v[u, u, u, u], x2)
            + 0.5 * ein("klij,klab->ijab", woo, x2)
            + anti_ij(anti_ab(ein("kbcj,ikac->ijab", ring, x2))))


def residual(h, v, no, t2):
    """CCSD residuals for singles-dressed integrals; linear in (h, v)."""
    o, u = slice(0, no), slice(no, None)
    f = fock(h, v, no)
    r1 = f[u, o].T + singles_from_doubles(f, v, no, t2)
    r2 = v[u, u, o, o].transpose(2, 3, 0, 1) + ladder_and_ring(
        intermediates(f, v, no, t2, 0.5), v, no, t2)
    return r1, r2


def ccsd(cells, restore, stagger=STAGGER):
    hf = hartree_fock(cells, restore, stagger)
    h_site, v_site, xi, occ, vir, _ = hf
    orb, no, n = np.hstack([occ, vir]), cells, 2 * cells
    h = orb.conj().T @ h_site @ orb
    pair = (orb.conj()[:, :, None] * orb[:, None, :]).reshape(n, n * n)
    coul = (pair.T @ v_site @ pair).reshape(n, n, n, n).transpose(0, 2, 1, 3)
    v = coul - coul.transpose(0, 1, 3, 2)
    e = np.diag(fock(h, v, no)).real
    d1 = e[:no, None] - e[None, no:]
    d2 = d1[:, None, :, None] + d1[None, :, None, :]
    t1, t2, shift = np.zeros_like(d1) + 0j, np.zeros_like(d2) + 0j, 0.2
    e_ref = None
    for _ in range(1000):
        t = np.zeros((n, n), complex)
        t[no:, :no] = t1.T
        left, right = np.eye(n) - t, np.eye(n) + t
        hd = left @ h @ right
        vd = ein("pa,qb,abcd,cr,ds->pqrs", left, left, v, right, right)
        e_tot = (np.trace(hd[:no, :no]) + 0.5 * np.einsum("ijij->", vd[:no, :no, :no, :no])
                 + 0.25 * np.sum(vd[:no, :no, no:, no:] * t2)).real
        e_ref = e_tot if e_ref is None else e_ref
        r1, r2 = residual(hd, vd, no, t2)
        error = max(abs(r1).max(), abs(r2).max())
        if error < 1e-10:
            break
        t1, t2 = t1 + r1 / (d1 - shift), t2 + r2 / (d2 - shift)
    assert error < 1e-10, "CCSD not converged"
    return dict(h=hd, v=vd, t1=t1, t2=t2, no=no, cells=cells, xi=xi, energy=e_tot,
                corr=e_tot - e_ref, site=(h_site, v_site, orb),
                k=np.tile(np.arange(cells), 2), g=np.zeros(n, int))


def add_ghost(st, occupied):
    """Add one non-interacting orbital of zero energy: virtual for IP, occupied for EA."""
    pad = (1, 0) if occupied else (0, 1)
    new = dict(st)
    new["h"], new["v"] = np.pad(st["h"], [pad] * 2), np.pad(st["v"], [pad] * 4)
    new["t2"] = np.pad(st["t2"], [pad, pad, (0, 0), (0, 0)] if occupied
                       else [(0, 0), (0, 0), pad, pad])
    new["no"] = st["no"] + int(occupied)
    new["k"] = np.pad(st["k"], pad)
    new["g"] = np.pad(st["g"], pad, constant_values=-1 if occupied else 1)
    return new


def eom_matrix(st, q, dg=0):
    """Matrix of Hbar - E on singles and doubles with momentum q and marker change dg."""
    h, v, t2, no, k, g = (st[x] for x in ("h", "v", "t2", "no", "k", "g"))
    n, o, u = len(k), slice(0, no), slice(no, None)
    nv = n - no

    def allowed(holes, parts):
        parts = [no + a for a in parts]
        dk = sum(k[a] for a in parts) - sum(k[i] for i in holes) - q
        return dk % st["cells"] == 0 and sum(g[a] for a in parts) - sum(g[i] for i in holes) == dg

    singles = [(i, a) for i in range(no) for a in range(nv) if allowed([i], [a])]
    doubles = [(i, j, a, b) for i, j in itertools.combinations(range(no), 2)
               for a, b in itertools.combinations(range(nv), 2) if allowed([i, j], [a, b])]
    f, w = fock(h, v, no), v[o, o, u, u]
    parts = intermediates(f, v, no, t2, 1.0)
    s_idx = tuple(np.array(singles, int).reshape(-1, 2).T)
    d_idx = tuple(np.array(doubles, int).reshape(-1, 4).T)
    columns = []
    for i, a in singles:
        r = np.zeros((n, n), complex)
        r[no + a, i] = 1
        h_r = h @ r - r @ h
        v_r = (ein("pqts,tr->pqrs", v, r) + ein("pqrt,ts->pqrs", v, r)
               - ein("pt,tqrs->pqrs", r, v) - ein("qt,ptrs->pqrs", r, v))
        s1, s2 = residual(h_r, v_r, no, t2)
        columns.append(np.concatenate([s1[s_idx], s2[d_idx]]))
    for i, j, a, b in doubles:
        r2 = np.zeros_like(t2)
        r2[i, j, a, b] = r2[j, i, b, a] = 1
        r2[j, i, a, b] = r2[i, j, b, a] = -1
        s1 = singles_from_doubles(f, v, no, r2)
        dvv = -0.5 * ein("klcd,klbd->bc", w, r2)
        doo = 0.5 * ein("klcd,jlcd->kj", w, r2)
        dww = ein("klcd,ijcd->klij", w, r2)
        s2 = (ladder_and_ring(parts, v, no, r2) + anti_ab(ein("bc,ijac->ijab", dvv, t2))
              - anti_ij(ein("kj,ikab->ijab", doo, t2)) + 0.25 * ein("klij,klab->ijab", dww, t2))
        columns.append(np.concatenate([s1[s_idx], s2[d_idx]]))
    return np.array(columns).T


def spectrum(matrices):
    """All complex eigenvalues, ordered by real part."""
    return np.sort(np.concatenate([np.linalg.eigvals(m) for m in matrices]).astype(complex))


def mismatch(a, b):
    """Largest difference of two complex spectra."""
    assert len(a) == len(b)
    dist = abs(a[:, None] - b[None, :])
    return max(abs(a.real - b.real).max(), dist.min(axis=0).max(), dist.min(axis=1).max())


def lowest_root(matrix):
    """Eigenvalue of smallest real part; may be complex at a general momentum."""
    values = np.linalg.eigvals(matrix)
    return complex(values[np.argmin(values.real)])


def lowest(matrix):
    """Lowest eigenvalue where symmetry requires it to be real."""
    best = lowest_root(matrix)
    assert abs(best.imag) < 1e-7
    return best.real


def charged(st, k):
    """Ionisation and attachment matrices for an electron of momentum k."""
    return eom_matrix(add_ghost(st, False), -k, 1), eom_matrix(add_ghost(st, True), k, 1)


def free_pair(mh, mp):
    """EE-CCSD matrix of a non-interacting pair: no (2h1p)x(2p1h) products."""
    nh, n_p = len(mh) - 1, len(mp) - 1
    m = np.zeros((1 + nh + n_p,) * 2, complex)
    m[0, 0] = mh[0, 0] + mp[0, 0]
    m[0, 1:1 + nh], m[1:1 + nh, 0] = mh[0, 1:], mh[1:, 0]
    m[0, 1 + nh:], m[1 + nh:, 0] = mp[0, 1:], mp[1:, 0]
    m[1:1 + nh, 1:1 + nh] = mh[1:, 1:] + mp[0, 0] * np.eye(nh)
    m[1 + nh:, 1 + nh:] = mp[1:, 1:] + mh[0, 0] * np.eye(n_p)
    return m


def two_copies(st):
    """Two non-interacting copies; marker g=1 labels the second copy."""
    n = st["no"]
    new = dict(st, no=2 * n, k=np.tile(np.arange(n), 4), g=np.repeat([0, 1, 0, 1], n))
    new["h"] = np.zeros((4 * n,) * 2, complex)
    new["v"] = np.zeros((4 * n,) * 4, complex)
    new["t2"] = np.zeros((2 * n,) * 4, complex)
    for copy in (0, 1):
        occ = copy * n + np.arange(n)
        both = np.concatenate([occ, 2 * n + occ])
        new["h"][np.ix_(both, both)] = st["h"]
        new["v"][np.ix_(both, both, both, both)] = st["v"]
        new["t2"][np.ix_(occ, occ, occ, occ)] = st["t2"]
    return new


def fock_space(st):
    """Explicit Hbar from site operators: CC energy, EE/IP/EA spectra, exact energies."""
    h, v, orb = st["site"]
    no, n = st["no"], len(h)
    lower, sign = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    ann = []
    for s in range(n):
        op = np.eye(1)
        for r in range(n):
            op = np.kron(op, sign if r < s else lower if r == s else np.eye(2))
        ann.append(op)
    num = [np.diag(c.T @ c) for c in ann]
    ham = np.diag(sum(0.5 * v[i, j] * num[i] * num[j] for i in range(n) for j in range(n)))
    for i in range(n):
        for j in range(n):
            if h[i, j] != 0:
                ham = ham + h[i, j] * ann[i].T @ ann[j]
    up = [sum(orb[s, p] * ann[s].T for s in range(n)) for p in range(n)]
    down = [x.conj().T for x in up]
    occ, vir = range(no), range(no, n)
    hole2 = {(i, j): down[j] @ down[i] for i, j in itertools.combinations(occ, 2)}
    part2 = {(a, b): up[a] @ up[b] for a, b in itertools.combinations(vir, 2)}
    t = sum(st["t1"][i, a - no] * up[a] @ down[i] for i in occ for a in vir)
    for (i, j), x in hole2.items():
        for (a, b), y in part2.items():
            amp = st["t2"][i, j, a - no, b - no]
            if abs(amp) > 1e-14:
                t = t + amp * y @ x
    one = np.eye(2 ** n)
    t_2 = t @ t
    even, odd = one + t_2 / 2 + t_2 @ t_2 / 24, t + t_2 @ t / 6
    hbar = (even - odd) @ ham @ (even + odd)
    ref = np.zeros(2 ** n, complex)
    ref[0] = 1
    for i in occ:
        ref = up[i] @ ref
    energy = (ref.conj() @ hbar @ ref).real
    ee = [up[a] @ (down[i] @ ref) for i in occ for a in vir]
    ee += [y @ (x @ ref) for x in hole2.values() for y in part2.values()]
    ip = [down[i] @ ref for i in occ] + [up[a] @ (x @ ref) for x in hole2.values() for a in vir]
    ea = [up[a] @ ref for a in vir] + [y @ (down[i] @ ref) for y in part2.values() for i in occ]
    spectra = []
    for states in (ee, ip, ea):
        s = np.array(states).T
        spectra.append(spectrum([s.conj().T @ hbar @ s - energy * np.eye(s.shape[1])]))
    count = np.array([bin(b).count("1") for b in range(2 ** n)])
    exact = {m: np.linalg.eigvalsh(ham[np.ix_(count == m, count == m)])
             for m in (no - 1, no, no + 1)}
    return energy, spectra, exact


def madelung_cubic(eta):
    """Image-charge constant of a unit cube by Ewald summation."""
    grid = np.array([x for x in itertools.product(range(-5, 6), repeat=3) if any(x)], float)
    r = np.linalg.norm(grid, axis=1)
    wave2 = (2 * np.pi * r) ** 2
    return -(np.sum(erfc(eta * r) / r) + np.sum(4 * np.pi / wave2 * np.exp(-wave2 / (4 * eta**2)))
             - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)


def dipole_lattice(n, charges, alpha=0.1, width=0.4):
    """Relaxed energy of charges in an n^3 supercell of polarisable sites (cell length 1)."""
    m, s = np.arange(n) - n // 2, np.arange(-2, 3)
    q = 2 * np.pi / n * np.array(np.meshgrid(m, m, m)).reshape(3, -1).T
    recip = 2 * np.pi * np.array(np.meshgrid(s, s, s)).reshape(3, -1).T
    k = q[:, None, :] + recip[None, :, :]
    k2 = np.sum(k * k, axis=2)
    k2[k2 < 1e-12] = np.inf
    smear, coul = np.exp(-k2 * width**2 / 2), 4 * np.pi / k2
    rho = smear * sum(c * np.exp(-1j * (k @ np.array(pos))) for c, pos in charges)
    stiff = np.eye(3) / alpha + ein("qg,qgi,qgj->qij", coul * smear**2, k, k)
    force = ein("qg,qgi->qi", 1j * coul * smear * rho, k)
    relax = np.linalg.solve(stiff, force[:, :, None])[:, :, 0]
    energy = 0.5 * (np.sum(coul * abs(rho)**2) - np.sum(force.conj() * relax).real) / n**3
    stiff_zero = stiff[np.argmin(np.sum(q * q, axis=1))][0, 0]
    return energy, 1 + 4 * np.pi / stiff_zero


print(f"cell length {CELL:.1f} bohr, softening {SOFT:.1f} bohr")
print(f"hoppings {HOP_IN}, {HOP_OUT}, {HOP_NEXT}; stagger {STAGGER} Ha")

# Four cells: momentum blocks against an explicit Fock-space construction
st4 = ccsd(4, 1)
ee_blocks = [eom_matrix(st4, q) for q in range(4)]
pairs4 = [charged(st4, k) for k in range(4)]
e_direct, direct, exact = fock_space(st4)
blocked = [spectrum(ee_blocks), spectrum([p[0] for p in pairs4]), spectrum([p[1] for p in pairs4])]
assert abs(e_direct - st4["energy"]) < 1e-8
deviation = max(mismatch(a, b) for a, b in zip(blocked, direct))
assert deviation < 1e-6
print(f"4 cells: EE states in all {len(blocked[0])}, at q=0 {len(ee_blocks[0])}")
print(f"4 cells: max deviation from Fock-space Hbar {deviation:.1e} Ha")
exact_gap = exact[3][0] + exact[5][0] - 2 * exact[4][0]
print(f"4 cells: gap CCSD {(blocked[1][0] + blocked[2][0]).real:.5f}, exact {exact_gap:.5f} Ha")
print(f"4 cells: lowest exciton CCSD {blocked[0][0].real:.5f}, "
      f"exact {exact[4][1] - exact[4][0]:.5f} Ha")

# Free electron-hole pair in EE-CCSD
ct = spectrum([eom_matrix(two_copies(st4), 0, 1)])
folded = spectrum([free_pair(*p) for p in pairs4])
assert mismatch(ct, folded) < 1e-6
print(f"two separate 4-cell rings: EE transfer edge {ct[0].real:.5f} Ha")
print(f"same rings: IP+EA sum {lowest(pairs4[2][0]) + lowest(pairs4[2][1]):.5f} Ha")

# Reality of the roots, six cells: time reversal alone, then with inversion
st6, raw6 = ccsd(6, 1), ccsd(6, 0)
roots = np.array([[lowest_root(m) for m in charged(st6, k)] for k in range(6)])
ee_roots = np.array([lowest_root(eom_matrix(st6, q)) for q in range(4)])
assert abs(roots[[0, 3]].imag).max() < 1e-7 and abs(ee_roots[[0, 3]].imag).max() < 1e-7
assert abs(roots[[1, 2]] - roots[[5, 4]].conj()).max() < 1e-7
general = abs(roots[[1, 2]].imag).max()
assert general > 1e-7
even6 = ccsd(6, 1, stagger=0.0)
even_roots = [lowest_root(m) for k in (1, 2) for m in charged(even6, k)]
even_roots += [lowest_root(eom_matrix(even6, q)) for q in (1, 2)]
even_imag = abs(np.array(even_roots).imag).max()
assert even_imag < 1e-7
print(f"6 cells, general momentum: max |Im| IP/EA {general:.1e}, "
      f"exciton {abs(ee_roots[[1, 2]].imag).max():.1e} Ha")
print(f"same with stagger 0 (inversion symmetric): max |Im| {even_imag:.1e} Ha")

# Zero-mode theorem and dispersion, six cells
edges, ee6 = roots.real, ee_roots.real
assert np.argmin(edges[:, 0]) == 3 and np.argmin(edges[:, 1]) == 3
raw_edge = np.array([lowest(m) for m in charged(raw6, 3)])
ee6_raw = lowest(eom_matrix(raw6, 0))
assert abs(edges[3] - raw_edge - st6["xi"] / 2).max() < 1e-7
assert abs(ee6[0] - ee6_raw) < 1e-7 and abs(st6["corr"] - raw6["corr"]) < 1e-8
assert abs(abs(st6["t2"]) - abs(raw6["t2"])).max() < 1e-7
print(f"6 cells: xi/2 {st6['xi'] / 2:.6f} Ha")
print(f"6 cells: IP shift {edges[3, 0] - raw_edge[0]:.6f}, EA shift {edges[3, 1] - raw_edge[1]:.6f} Ha")
print(f"6 cells: exciton shift {ee6[0] - ee6_raw:.1e} Ha")
print("6 cells: exciton (real part) at q=0,1,2,3 (2pi/6a): "
      + " ".join(f"{x:.5f}" for x in ee6) + " Ha")

# Finite-size series
print("w-, w+ : ionisation and attachment energies with xi restored (Ha)")
rows = []
for cells in (4, 6, 8, 10):
    st = st4 if cells == 4 else st6 if cells == 6 else ccsd(cells, 1)
    mh, mp = charged(st, cells // 2)
    ip, ea, ee, edge = lowest(mh), lowest(mp), lowest(eom_matrix(st, 0)), lowest(free_pair(mh, mp))
    assert edge > ip + ea
    rows.append((cells * CELL, st["xi"], ip + ea, ee, edge))
    print(f"N={cells}: L {cells * CELL:.0f} bohr, xi {st['xi']:.5f}, w- {ip:.5f}, w+ {ea:.5f}")
    print(f"  gap raw {ip + ea - st['xi']:.5f}, restored {ip + ea:.5f}, exciton {ee:.5f}")
    print(f"  Eb raw {ip + ea - st['xi'] - ee:.5f}, restored {ip + ea - ee:.5f}, "
          f"EE edge {edge:.5f}")
rows = np.array(rows)
step = rows[3] - rows[2]
raw_step = step[2] - step[1]
assert abs(step[2]) < 0.2 * abs(raw_step) and abs(step[3]) < 0.2 * abs(raw_step)
print(f"change N=8 to 10: raw gap {raw_step:.5f}, restored {step[2]:.5f}, exciton {step[3]:.5f} Ha")
cube = rows[2:, 0] ** 3
gap_inf, ee_inf, edge_inf = (cube[1] * rows[3, 2:] - cube[0] * rows[2, 2:]) / (cube[1] - cube[0])
raw = rows[2:, 2] - rows[2:, 1]
naive = (rows[3, 0] * raw[1] - rows[2, 0] * raw[0]) / (rows[3, 0] - rows[2, 0])
print(f"L^-3 estimates: gap {gap_inf:.5f}, exciton {ee_inf:.5f}, EE edge {edge_inf:.5f} Ha")
print(f"1/L line through raw gaps N=8,10: {naive:.5f} Ha")
print(f"Eb from IP+EA: {gap_inf - ee_inf:.5f} Ha = {(gap_inf - ee_inf) * EV:.3f} eV")
print(f"Eb from EE edge: {edge_inf - ee_inf:.5f} Ha = {(edge_inf - ee_inf) * EV:.3f} eV")

# Power laws on long chains
gaps, excitons = [], []
for cells in (16, 32, 64):
    hf = hartree_fock(cells, 1)
    gaps.append(hf[5][cells // 2, 1] - hf[5][cells // 2, 0])
    excitons.append(cis_exciton(hf))
long = 64 * CELL
xi_formula = 2 / long * (np.log(2 * long / SOFT) - np.euler_gamma)
assert abs(hf[2] - xi_formula) < 1e-6
powers = [np.log2((x[0] - x[1]) / (x[1] - x[2])) for x in (gaps, excitons)]
assert all(2.5 < p < 3.5 for p in powers)
print(f"64 cells: xi {hf[2]:.7f}, asymptotic formula {xi_formula:.7f} Ha")
print(f"64 cells: HF gap {gaps[2]:.5f}, CIS exciton {excitons[2]:.5f} Ha")
print(f"error powers of 1/L: HF restored gap {powers[0]:.3f}, CIS exciton {powers[1]:.3f}")

# Three dimensions: charge and neutral pair in a polarisable cubic lattice
const = madelung_cubic(2.0)
assert abs(const - madelung_cubic(1.5)) < 1e-9
sizes = np.array([8, 12, 16])
design = np.array([np.ones(3), 1 / sizes, 1 / sizes**3]).T
centre, face = (0.5, 0.5, 0.5), (0.5, 0.5, 0.0)
single = [dipole_lattice(n, [(1, centre)]) for n in sizes]
neutral = [dipole_lattice(n, [(1, centre), (-1, face)])[0] for n in sizes]
eps = single[0][1]
slope = np.linalg.solve(design, [x[0] for x in single])[1]
slope_pair = np.linalg.solve(design, neutral)[1]
assert abs(slope + const / (2 * eps)) < 0.01 * abs(slope)
assert abs(slope_pair) < 0.02 * abs(slope)
print(f"cubic image constant {const:.6f}, lattice dielectric constant {eps:.4f}")
print(f"1/L slope, one charge: {slope:.5f}, formula {-const / (2 * eps):.5f} Ha bohr")
print(f"1/L slope, neutral pair: {slope_pair:.1e} Ha bohr")
print("tests ok")
```

Printed output:

```
cell length 6.0 bohr, softening 3.0 bohr
hoppings 0.15, 0.08, 0.01; stagger 0.05 Ha
4 cells: EE states in all 52, at q=0 14
4 cells: max deviation from Fock-space Hbar 9.8e-12 Ha
4 cells: gap CCSD 0.38518, exact 0.38509 Ha
4 cells: lowest exciton CCSD 0.20021, exact 0.20003 Ha
two separate 4-cell rings: EE transfer edge 0.38535 Ha
same rings: IP+EA sum 0.38518 Ha
6 cells, general momentum: max |Im| IP/EA 5.1e-05, exciton 4.7e-06 Ha
same with stagger 0 (inversion symmetric): max |Im| 5.1e-17 Ha
6 cells: xi/2 0.072361 Ha
6 cells: IP shift 0.072361, EA shift 0.072361 Ha
6 cells: exciton shift -1.3e-12 Ha
6 cells: exciton (real part) at q=0,1,2,3 (2pi/6a): 0.21500 0.26736 0.31890 0.34030 Ha
w-, w+ : ionisation and attachment energies with xi restored (Ha)
N=4: L 24 bohr, xi 0.18372, w- 0.17296, w+ 0.21222
  gap raw 0.20146, restored 0.38518, exciton 0.20021
  Eb raw 0.00125, restored 0.18497, EE edge 0.38535
N=6: L 36 bohr, xi 0.14472, w- 0.16676, w+ 0.20592
  gap raw 0.22796, restored 0.37268, exciton 0.21500
  Eb raw 0.01296, restored 0.15769, EE edge 0.37309
N=8: L 48 bohr, xi 0.12045, w- 0.16477, w+ 0.20391
  gap raw 0.24823, restored 0.36868, exciton 0.22094
  Eb raw 0.02728, restored 0.14774, EE edge 0.36923
N=10: L 60 bohr, xi 0.10377, w- 0.16403, w+ 0.20317
  gap raw 0.26343, restored 0.36720, exciton 0.22275
  Eb raw 0.04068, restored 0.14445, EE edge 0.36782
change N=8 to 10: raw gap 0.01520, restored -0.00148, exciton 0.00181 Ha
L^-3 estimates: gap 0.36565, exciton 0.22465, EE edge 0.36634 Ha
1/L line through raw gaps N=8,10: 0.32424 Ha
Eb from IP+EA: 0.14100 Ha = 3.837 eV
Eb from EE edge: 0.14169 Ha = 3.856 eV
64 cells: xi 0.0258750, asymptotic formula 0.0258748 Ha
64 cells: HF gap 0.38657, CIS exciton 0.22726 Ha
error powers of 1/L: HF restored gap 3.039, CIS exciton 3.094
cubic image constant 2.837297, lattice dielectric constant 2.2509
1/L slope, one charge: -0.63022, formula -0.63025 Ha bohr
1/L slope, neutral pair: 1.3e-05 Ha bohr
tests ok
```
